**Ewald energy of fluorite HfO2 with formal charges**

The program evaluates $E=-A/d$ per formula unit for point charges Hf $+4$ and O $-2$, where $d$ is the nearest Hf–O distance and $A$ is a pure number. It obtains $A=20.15514$, which gives $-131.92$ eV at $d=2.20$ Å. It asserts that the Ewald energy is the same for three Gaussian widths $1/\eta$ and agrees with a direct sum over neutral cubic blocks. Quadrature tests the potential and Fourier transform of the Gaussian charge, and enumeration tests the shell weights and the structure-factor rule. The program also asserts that the block-sum potentials differ from the Ewald potentials by the predicted constant. The output lists each shell contribution at $\eta d=1.5$; together with the self term, these few terms reproduce $-A$ to about $3\times10^{-5}$. It also shows the fast convergence of the block sum and the large swings of sums over bare ions in spheres.

## Program and output

```python
"""Electrostatic energy of fluorite HfO2 with point charges Hf +4, O -2.

Result under test: E = -A/d per formula unit (atomic units), A near 20.155,
hence E near -132 eV at d = 2.20 angstrom.
d   : nearest Hf-O distance;  a = 4 d/sqrt(3) : cubic lattice constant
eta : inverse width of the Ewald Gaussians;  S(G) : charge structure factor
Integer coordinates below are in units of a/4 = d/sqrt(3).
The Ewald result is compared with a direct sum over neutral cubic blocks.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import erf, erfc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10

CHARGES = np.array([4.0, -2.0, -2.0])
BASIS = np.array([[0, 0, 0], [1, 1, 1], [-1, -1, -1]])
PRIMITIVE = np.array([[0, 2, 2], [2, 0, 2], [2, 2, 0]])


def integer_grid(n):
    axis = np.arange(-n, n + 1)
    return np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T


def ewald_potentials(d, eta):
    """Site potentials with the G = 0 Fourier coefficient set to zero."""
    unit = d / np.sqrt(3)
    cell = PRIMITIVE * unit
    sites = BASIS * unit
    volume = abs(np.linalg.det(cell))
    translations = integer_grid(7) @ cell
    G = integer_grid(9) @ (2 * np.pi * np.linalg.inv(cell).T)
    G2 = np.sum(G**2, axis=1)
    keep = G2 > 1e-10 / d**2
    G, G2 = G[keep], G2[keep]
    S = np.exp(-1j * G @ sites.T) @ CHARGES
    kernel = 4 * np.pi / volume * np.exp(-G2 / (4 * eta**2)) / G2
    potentials = []
    for i, site in enumerate(sites):
        value = -2 * eta / np.sqrt(np.pi) * CHARGES[i]
        for q, other in zip(CHARGES, sites):
            r = np.linalg.norm(other + translations - site, axis=1)
            r = r[r > 1e-8 * d]
            value += q * np.sum(erfc(eta * r) / r)
        value += np.sum(kernel * (S * np.exp(1j * G @ site)).real)
        potentials.append(value)
    return np.array(potentials)


def ewald_energy(d, eta):
    return 0.5 * CHARGES @ ewald_potentials(d, eta)


def cube_ions(low, high):
    """Ions in a cube; an ion on a face, edge or corner is shared."""
    even = np.arange(low, high + 1, 2)
    odd = np.arange(low + 1, high, 2)
    hf = np.array(np.meshgrid(even, even, even)).reshape(3, -1).T
    hf = hf[(hf.sum(axis=1) // 2) % 2 == 0]
    ox = np.array(np.meshgrid(odd, odd, odd)).reshape(3, -1).T
    on_face = ((hf == low) | (hf == high)).sum(axis=1)
    q = np.concatenate([4.0 * 0.5**on_face, np.full(len(ox), -2.0)])
    return np.concatenate([hf, ox]), q


def direct_potentials(L):
    """Hf and O potentials (units 1/d) in a cube of half-width L*a."""
    xyz, q = cube_ions(-4 * L, 4 * L)
    result = []
    for site in ([0, 0, 0], [1, 1, 1]):
        r2 = np.sum((xyz - np.array(site))**2, axis=1)
        other = r2 > 0
        result.append(np.sum(q[other] * np.sqrt(3.0 / r2[other])))
    return np.array(result)


# Gaussian charge: potential and Fourier transform from its definition
eta_test = 1.3


def density(r):
    return (eta_test / np.sqrt(np.pi))**3 * np.exp(-(eta_test * r)**2)


for r in (0.4, 1.1, 2.3):
    inside = quad(lambda s: 4 * np.pi * s**2 * density(s), 0, r)[0]
    outside = quad(lambda s: 4 * np.pi * s * density(s), r, 12)[0]
    assert abs(inside / r + outside - erf(eta_test * r) / r) < 1e-8
centre = quad(lambda s: 4 * np.pi * s * density(s), 0, 12)[0]
assert abs(centre - 2 * eta_test / np.sqrt(np.pi)) < 1e-8
for g in (0.7, 2.0, 4.1):
    transform = quad(lambda s: 4 * np.pi * s * density(s) * np.sin(g * s) / g,
                     0, 12, limit=200)[0]
    assert abs(transform - np.exp(-g**2 / (4 * eta_test**2))) < 1e-8

# Ewald energy must not depend on the Gaussian width
etas = (1.0, 1.5, 2.2)
energies = [ewald_energy(1.0, eta) for eta in etas]
assert max(energies) - min(energies) < 1e-9
A = -energies[1]

# Independent direct sum over neutral blocks
sizes = (1, 2, 4, 8, 16)
direct = {L: direct_potentials(L) for L in sizes}
direct_E = {L: 2 * (direct[L][0] - direct[L][1]) for L in sizes}
assert abs(direct_E[16] + A) < 1e-5
error_ratio = abs(direct_E[4] + A) / abs(direct_E[8] + A)
assert error_ratio > 16

# Multipoles of one block and the constant it adds to every potential
block, block_q = cube_ions(0, 4)
x = (block - 2.0) / np.sqrt(3)
second = np.einsum("i,ij,ik->jk", block_q, x, x)
trace = np.trace(second)
assert abs(block_q.sum()) < 1e-12
assert np.allclose(block_q @ x, 0, atol=1e-12)
assert np.allclose(second, np.eye(3) * trace / 3, atol=1e-12)
a_over_d = 4 / np.sqrt(3)
constant = -2 * np.pi * trace / (3 * a_over_d**3)
phi = ewald_potentials(1.0, 1.5)
# leading size error is L**-2, removed by extrapolation; the rest is L**-4
limit = (4 * direct[16] - direct[8]) / 3
assert np.allclose(limit, phi[:2] + constant, atol=1e-3)

# Bare ions in growing spheres about Hf: no convergence
xyz, q = cube_ions(-32, 32)
r2 = np.sum(xyz**2, axis=1)
shell_charge = np.bincount(r2, weights=q)
shell_r2 = np.arange(1, len(shell_charge))
running = np.cumsum(shell_charge[1:] * np.sqrt(3.0 / shell_r2))
window = (shell_r2 >= 20**2) & (shell_r2 <= 28**2)
sphere_min, sphere_max = running[window].min(), running[window].max()
assert sphere_max - sphere_min > 1.0

# Shell weights derived by hand, checked by enumeration
pair_weights = {3: -64, 4: 24, 8: 144, 11: -192, 12: 32}
wave_weights = {3: 128, 4: 384, 8: 0, 11: 384, 12: 512}
found_pairs, found_waves = {}, {}
shifts = integer_grid(4) @ PRIMITIVE
for qi, ri in zip(CHARGES, BASIS):
    for qj, rj in zip(CHARGES, BASIS):
        for n in np.sum((shifts + rj - ri)**2, axis=1):
            if 0 < n <= 12:
                found_pairs[int(n)] = found_pairs.get(int(n), 0) + qi * qj / 2
hkl = np.rint(integer_grid(5) @ (4 * np.linalg.inv(PRIMITIVE).T)).astype(int)
assert np.all(hkl % 2 == hkl[:, :1] % 2)
S_all = np.exp(-0.5j * np.pi * hkl @ BASIS.T) @ CHARGES
for index, S in zip(hkl, S_all):
    if index[0] % 2:
        rule = 4
    else:
        rule = 8 if index.sum() % 4 == 2 else 0
    assert abs(S - rule) < 1e-9
    m = int(index @ index)
    if 0 < m <= 12:
        found_waves[m] = found_waves.get(m, 0) + abs(S)**2
assert set(found_pairs) == set(pair_weights)
assert set(found_waves) == set(wave_weights)
assert all(abs(found_pairs[n] - w) < 1e-8 for n, w in pair_weights.items())
assert all(abs(found_waves[m] - w) < 1e-8 for m, w in wave_weights.items())

# Short hand evaluation at eta*d = 1.5, energies in units 1/d
eta_d = 1.5
volume_d = 16 / (3 * np.sqrt(3))
real_terms = {n: w * erfc(eta_d * np.sqrt(n / 3)) / np.sqrt(n / 3)
              for n, w in pair_weights.items()}
wave_terms = {}
for m, w in wave_weights.items():
    G2d2 = 3 * np.pi**2 * m / 4
    wave_terms[m] = (2 * np.pi / volume_d * w
                     * np.exp(-G2d2 / (4 * eta_d**2)) / G2d2)
self_term = -eta_d / np.sqrt(np.pi) * np.sum(CHARGES**2)
real_sum, wave_sum = sum(real_terms.values()), sum(wave_terms.values())
hand_total = real_sum + wave_sum + self_term
assert abs(hand_total + A) < 1e-4

# Physical energy, evaluated with lengths in bohr
d_angstrom = 2.20
d = d_angstrom / BOHR_ANGSTROM
E_hartree = ewald_energy(d, 1.5 / d)
E_eV = E_hartree * HARTREE_EV
d_long = (d_angstrom + 0.01) / BOHR_ANGSTROM
change_eV = ewald_energy(d_long, 1.5 / d_long) * HARTREE_EV - E_eV
assert abs(E_hartree * d + A) < 1e-8
assert abs(E_eV + 132) < 0.5

print(f"Hf-O distance d = {d_angstrom:.2f} angstrom")
print(f"d in atomic units = {d:.5f} bohr")
print(f"lattice constant a = {a_over_d * d_angstrom:.4f} angstrom")
print(f"a/d = {a_over_d:.5f} (no unit)")
print(f"primitive volume / d^3 = {volume_d:.5f} (no unit)")
for eta, energy in zip(etas, energies):
    print(f"Ewald E at eta*d = {eta:.1f}: {energy:.8f} (1/d)")
for n, term in real_terms.items():
    print(f"real shell r^2 = {n} a^2/16, r/d = {np.sqrt(n / 3):.5f}, "
          f"weight {pair_weights[n]}: {term:.6f} (1/d)")
print(f"real-space sum = {real_sum:.6f} (1/d)")
for m, term in wave_terms.items():
    print(f"reciprocal shell h2+k2+l2 = {m}, "
          f"weight {wave_weights[m]}: {term:.6f} (1/d)")
print(f"reciprocal sum = {wave_sum:.6f} (1/d)")
print(f"self term = {self_term:.6f} (1/d)")
print(f"hand total = {hand_total:.6f} (1/d)")
print(f"hand total minus full Ewald = {hand_total + A:.1e} (1/d)")
for L in sizes:
    print(f"direct block sum, half-width {L} a: {direct_E[L]:.8f} (1/d)")
print(f"direct error ratio, half-width 4a to 8a = {error_ratio:.1f}")
print(f"block second moment sum q r^2 = {trace:.4f} (d^2)")
print(f"block constant in potential = {constant:.5f} (1/d)")
print(f"Ewald potential at Hf = {phi[0]:.5f} (1/d)")
print(f"Ewald potential at O = {phi[1]:.5f} (1/d)")
print(f"block-sum potential at Hf, extrapolated = {limit[0]:.5f} (1/d)")
print(f"block-sum potential at O, extrapolated = {limit[1]:.5f} (1/d)")
print(f"sphere sums at Hf, radii 5a to 7a: lowest {sphere_min:.2f}, "
      f"highest {sphere_max:.2f} (1/d)")
print(f"A = {A:.6f}, A/8 = {A / 8:.6f}, A/4 = {A / 4:.6f} (no unit)")
print(f"E per formula unit = {E_hartree:.5f} hartree")
print(f"E per formula unit = {E_eV:.3f} eV")
print(f"nearest Hf-O pairs alone = {-64 / d * HARTREE_EV:.2f} eV")
print(f"change of E for d + 0.01 angstrom = {change_eV:.3f} eV")
print("tests ok")
```

Running it gives:

```
Hf-O distance d = 2.20 angstrom
d in atomic units = 4.15740 bohr
lattice constant a = 5.0807 angstrom
a/d = 2.30940 (no unit)
primitive volume / d^3 = 3.07920 (no unit)
Ewald E at eta*d = 1.0: -20.15513952 (1/d)
Ewald E at eta*d = 1.5: -20.15513952 (1/d)
Ewald E at eta*d = 2.2: -20.15513952 (1/d)
real shell r^2 = 3 a^2/16, r/d = 1.00000, weight -64: -2.169271 (1/d)
real shell r^2 = 4 a^2/16, r/d = 1.15470, weight 24: 0.297342 (1/d)
real shell r^2 = 8 a^2/16, r/d = 1.63299, weight 144: 0.046913 (1/d)
real shell r^2 = 11 a^2/16, r/d = 1.91485, weight -192: -0.004878 (1/d)
real shell r^2 = 12 a^2/16, r/d = 2.00000, weight 32: 0.000353 (1/d)
real-space sum = -1.829540 (1/d)
reciprocal shell h2+k2+l2 = 3, weight 128: 0.997449 (1/d)
reciprocal shell h2+k2+l2 = 4, weight 384: 0.986008 (1/d)
reciprocal shell h2+k2+l2 = 8, weight 0: 0.000000 (1/d)
reciprocal shell h2+k2+l2 = 11, weight 384: 0.001133 (1/d)
reciprocal shell h2+k2+l2 = 12, weight 512: 0.000608 (1/d)
reciprocal sum = 1.985198 (1/d)
self term = -20.310825 (1/d)
hand total = -20.155167 (1/d)
hand total minus full Ewald = -2.7e-05 (1/d)
direct block sum, half-width 1 a: -20.16492663 (1/d)
direct block sum, half-width 2 a: -20.15517089 (1/d)
direct block sum, half-width 4 a: -20.15514001 (1/d)
direct block sum, half-width 8 a: -20.15513953 (1/d)
direct block sum, half-width 16 a: -20.15513952 (1/d)
direct error ratio, half-width 4a to 8a = 63.4
block second moment sum q r^2 = 16.0000 (d^2)
block constant in potential = -2.72070 (1/d)
Ewald potential at Hf = -6.55222 (1/d)
Ewald potential at O = 3.52535 (1/d)
block-sum potential at Hf, extrapolated = -9.27292 (1/d)
block-sum potential at O, extrapolated = 0.80465 (1/d)
sphere sums at Hf, radii 5a to 7a: lowest -48.21, highest 34.77 (1/d)
A = 20.155140, A/8 = 2.519392, A/4 = 5.038785 (no unit)
E per formula unit = -4.84802 hartree
E per formula unit = -131.921 eV
nearest Hf-O pairs alone = -418.90 eV
change of E for d + 0.01 angstrom = 0.597 eV
tests ok
```
